**Coulomb centres in an ideal two-dimensional channel: lifetime and Hall factor**

In Born approximation, unscreened centres of charge Ze and areal density N lying in the channel plane give the transport lifetime τ(E) = 16ħε²E/(NZ²e⁴), where E is the electron energy and ε the permittivity. For nondegenerate electrons in a weak magnetic field the Hall factor r = ⟨τ²⟩/⟨τ⟩² is then 3/2. The program asserts the lifetime against a golden-rule sum over final states at two energies and against a partial-wave sum at weak coupling. It also solves the Boltzmann equation with the full angular collision matrix and asserts the resulting mobility and Hall factor; the printed Hall factor at 0.05 T is 1.49969. Phase-shift differences from the integrated radial equation are compared with the Coulomb formula used beyond Born approximation. For independent, repulsive centres of unit charge and round GaN-like parameters at 300 K, the Born drift mobility is 1185 cm²/Vs. Dropping Born approximation lowers r to 1.156, while a channel of 3 nm mean depth, treated within Born approximation, raises it to 2.031. The value 3/2 therefore belongs to the ideal model and is not a general correction for real channels.

## Program and output

```python
"""
Result under test: unscreened Coulomb centres lying in an ideal 2D channel give,
in Born approximation, the transport lifetime
    tau(E) = 16 hbar eps^2 E / (N Z^2 e^4),
and hence a nondegenerate weak-field Hall factor r = <tau^2>/<tau>^2 = 3/2.
Symbols: N centres per area, Z the size of their charge number (here 1, repulsive), eps permittivity,
m effective mass, E kinetic energy, x = E/kT, A = Z e^2/(2 eps), V(q) = A/q,
eta = sqrt(Ry/E) Coulomb parameter, Ry effective Rydberg energy.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ai_zeros, gamma

e, hbar, kB = const.e, const.hbar, const.k
mass_ratio, eps_r = 0.2, 9.0
m = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
T = 300.0
kT = kB * T
N = 1e15            # centres per m^2
n = 1e15            # electrons per m^2
A = e**2 / (2 * eps)
Ry = m * e**4 / (32 * np.pi**2 * eps**2 * hbar**2)


def tau_born(E):
    return 16 * hbar * eps**2 * E / (N * e**4)


# Energy quadrature in t = sqrt(x), which resolves the low-energy region.
nodes, wts = np.polynomial.legendre.leggauss(400)
t = 3.5 * (nodes + 1)
x = t**2
dx = 3.5 * wts * 2 * t
boltzmann_weight = x * np.exp(-x) * dx


def average(values, weight=boltzmann_weight):
    return np.sum(values * weight) / np.sum(weight)


def hall_factor(tau, weight=boltzmann_weight):
    return average(tau**2, weight) / average(tau, weight)**2


def mobility(tau):
    return e * average(tau) / m


# --- Fourier transform of 1/r in the plane: 2 pi / q ---
q_test = 1.7
bessel_integral = mp.quadosc(lambda r: mp.besselj(0, q_test * r),
                             [0, mp.inf], omega=q_test)
assert abs(2 * np.pi * float(bessel_integral) - 2 * np.pi / q_test) < 1e-6


# --- Golden rule summed over a plane of final states, broadened delta ---
def golden_rule_rate(k, sigma_E):
    h = 1e6
    kx = (np.arange(-900, 900) + 0.5) * h
    ky = (np.arange(0, 900) + 0.5) * h
    KX, KY = np.meshgrid(kx, ky)
    K2 = KX**2 + KY**2
    dE = hbar**2 * (K2 - k**2) / (2 * m)
    delta = np.exp(-0.5 * (dE / sigma_E)**2) / (np.sqrt(2 * np.pi) * sigma_E)
    V2 = A**2 / ((KX - k)**2 + KY**2)
    loss = 1 - KX / np.sqrt(K2)
    total = 2 * np.sum(V2 * loss * delta) * h**2 / (2 * np.pi)**2
    return 2 * np.pi / hbar * N * total


k_low, k_high = 4e8, 8e8
E_low, E_high = [(hbar * k)**2 / (2 * m) for k in (k_low, k_high)]
tau_low = 1 / golden_rule_rate(k_low, 0.02 * E_low)
tau_high = 1 / golden_rule_rate(k_high, 0.02 * E_low)
# Broadening leaves an error of about half the relative momentum width.
assert abs(tau_low / tau_born(E_low) - 1) < 0.015
assert abs(tau_high / tau_born(E_high) - 1) < 0.015


# --- Phase shifts of the planar Coulomb problem from the radial equation ---
def radial_phase(j, eta, rho_end=2000.0):
    p = j + 0.5
    rho = 1e-3
    a = eta / p
    start = [rho**p * (1 + a * rho),
             p * rho**(p - 1) + a * (p + 1) * rho**p]

    def rhs(r, y):
        return [y[1], ((j * j - 0.25) / r**2 + 2 * eta / r - 1) * y[0]]

    sol = solve_ivp(rhs, (rho, rho_end), start, method="DOP853",
                    rtol=1e-9, atol=1e-12)
    u, du = sol.y[:, -1]
    return np.arctan2(np.sqrt(1 - 2 * eta / rho_end) * u, du)


eta_test = 0.8
phases = [radial_phase(j, eta_test) for j in range(3)]
for j in range(2):
    numeric = np.sin(phases[j + 1] - phases[j] + np.pi / 2)**2
    formula = eta_test**2 / ((j + 0.5)**2 + eta_test**2)
    # The centrifugal tail beyond rho_end leaves a phase error below 1e-3.
    assert abs(numeric - formula) < 3e-3


# --- Partial-wave sum: all orders, and its Born limit ---
def partial_wave_rate(E):
    eta = np.sqrt(Ry / E)
    j = np.arange(-200000, 200000)
    sin2 = np.sin(np.arctan(eta / (j + 0.5)))**2
    return N * hbar / m * 2 * np.sum(sin2)


def coulomb_ratio(E, rydberg=Ry):
    """All-order transport rate divided by the Born rate."""
    y = np.pi * np.sqrt(rydberg / E)
    return np.tanh(y) / y


for E in (0.5 * kT, 2 * kT, 10 * kT):
    assert abs(partial_wave_rate(E) * tau_born(E) / coulomb_ratio(E) - 1) < 1e-4
E_fast = Ry / 0.02**2
assert abs(partial_wave_rate(E_fast) * tau_born(E_fast) - 1) < 3e-3


# --- Boltzmann equation with full angular collision matrix and field B ---
def boltzmann_transport(B, M=200):
    angle = 2 * np.pi * np.arange(M) / M
    identity = np.eye(M)
    derivative = (np.roll(identity, 1, axis=1)
                  - np.roll(identity, -1, axis=1)) / (4 * np.pi / M)
    sin_half = np.abs(np.sin((angle[:, None] - angle[None, :]) / 2))
    np.fill_diagonal(sin_half, 1.0)
    mu_xx = mu_yx = 0.0
    for xi, wi in zip(*np.polynomial.laguerre.laggauss(12)):
        k = np.sqrt(2 * m * xi * kT) / hbar
        W = N * m / hbar**3 * (A / (2 * k * sin_half))**2 / M
        np.fill_diagonal(W, 0.0)
        C = np.diag(W.sum(axis=1)) - W
        C += C[0, 0] * np.ones((M, M)) / M   # fixes the free constant mode
        vx = hbar * k / m * np.cos(angle)
        vy = hbar * k / m * np.sin(angle)
        g = np.linalg.solve(C + e * B / m * derivative, vx)
        mu_xx += wi * e * np.mean(vx * g) / kT
        mu_yx += wi * e * np.mean(vy * g) / kT
    return mu_xx, abs(mu_yx) / (B * (mu_xx**2 + mu_yx**2))


tau = tau_born(x * kT)
mu_born = mobility(tau)
r_born = hall_factor(tau)
mu_matrix, r_matrix = boltzmann_transport(0.05)
mu_formula = 2 * e * tau_born(kT) / m
assert abs(mu_matrix / mu_formula - 1) < 0.01   # angular grid error 1/M
assert abs(r_matrix - 1.5) < 3e-3
assert abs(r_born - 1.5) < 1e-8
for s in (0.0, 0.5, 1.0, 1.5):
    gamma_value = gamma(2 + 2 * s) / gamma(2 + s)**2
    assert abs(hall_factor(x**s) - gamma_value) < 1e-6


# --- Finite magnetic field ---
def hall_in_field(tau_values, B):
    w = e * B / m
    den = 1 + (w * tau_values)**2
    sxx = average(tau_values / den)
    sxy = average(w * tau_values**2 / den)
    return sxy / (w * (sxx**2 + sxy**2))


B_matrix = 2.0
assert abs(boltzmann_transport(B_matrix)[1]
           - hall_in_field(tau, B_matrix)) < 0.01
assert abs(hall_in_field(tau, 1e5) - 1) < 0.01
r_1T = hall_in_field(tau, 1.0)

# --- Beyond Born: all orders in the unscreened Coulomb potential ---
tau_all = tau / coulomb_ratio(x * kT)
r_all = hall_factor(tau_all)
r_strong = 32 / (9 * np.pi)
assert abs(hall_factor(x / coulomb_ratio(x, 1e-8)) - 1.5) < 1e-3
assert abs(hall_factor(x / coulomb_ratio(x, 1e6)) - r_strong) < 1e-3

# --- Screening and finite thickness, both within Born approximation ---
theta = np.pi * (np.arange(400) + 0.5) / 400
k_x = np.sqrt(2 * m * x * kT) / hbar
q = 2 * k_x[:, None] * np.sin(theta / 2)[None, :]
q_screen = e**2 * n / (2 * eps * kT)
tau_screen = tau / np.mean((q / (q + q_screen))**2, axis=1)
r_screen = hall_factor(tau_screen)

depth = 3e-9
b = 3 / depth
z = (np.arange(6000) + 0.5) * 1e-11
density = 0.5 * b**3 * z**2 * np.exp(-b * z)


def form_factor(q_values, z_centre):
    decay = np.exp(-q_values[:, None] * np.abs(z - z_centre)[None, :])
    return decay @ density * 1e-11


q_grid = np.linspace(0, 1.01 * q.max(), 500)
assert np.max(np.abs(form_factor(q_grid, 0.0) - (b / (b + q_grid))**3)) < 1e-4
F = np.interp(q, q_grid, form_factor(q_grid, depth))
tau_thick = tau / np.mean(F**2, axis=1)
r_thick = hall_factor(tau_thick)


# --- Degeneracy, with the unscreened Born lifetime kept ---
N2D = m * kT / (np.pi * hbar**2)


def fermi_weight(reduced_level):
    return x / (4 * np.cosh((x - reduced_level) / 2)**2) * dx


def degenerate_hall(sheet_density):
    return hall_factor(tau, fermi_weight(np.log(np.expm1(sheet_density / N2D))))


level = 30.0
assert abs(hall_factor(tau, fermi_weight(level))
           - (1 + np.pi**2 / (3 * level**2))) < 1e-3
r_deg_low, r_deg_high = degenerate_hall(n), degenerate_hall(1e17)

# --- Phonons as an energy-independent lifetime added to each Coulomb rate ---
mu_phonon = 0.2
tau_phonon = mu_phonon * m / e
tau_born_ph = 1 / (1 / tau + 1 / tau_phonon)
tau_all_ph = 1 / (1 / tau_all + 1 / tau_phonon)

# --- Second subband of a triangular well with the same mean depth ---
airy = -ai_zeros(2)[0]
well_length = depth / (2 * airy[0] / 3)
gap = (airy[1] - airy[0]) * hbar**2 / (2 * m * well_length**2)

# --- Hot channel ---
T_hot = 450.0
kT_hot = kB * T_hot
mu_hot = 2 * e * tau_born(kT_hot) / m
r_all_hot = hall_factor(x / coulomb_ratio(x * kT_hot))

E2 = 2 * kT
eta2 = np.sqrt(Ry / E2)
k2 = np.sqrt(2 * m * E2) / hbar
cm2 = 1e4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Effective mass / free mass", mass_ratio)
show("Relative permittivity", eps_r)
show("Temperature", T, "K")
show("Centre density N", N / cm2, "cm^-2")
show("Electron density n", n / cm2, "cm^-2")
show("kT", kT / e * 1e3, "meV")
show("A = e^2/(2 eps)", A / e * 1e9, "eV nm")
show("Golden-rule sum / formula, tau at k=0.4 nm^-1", tau_low / tau_born(E_low))
show("Golden-rule sum / formula, tau at k=0.8 nm^-1", tau_high / tau_born(E_high))
show("Golden-rule tau ratio for energy ratio 4", tau_high / tau_low)
show("Born tau at E=kT", tau_born(kT) * 1e15, "fs")
show("Born mean tau", average(tau) * 1e15, "fs")
show("Born drift mobility", mu_born * cm2, "cm^2/Vs")
show("Matrix Boltzmann drift mobility", mu_matrix * cm2, "cm^2/Vs")
show("Born Hall factor, energy quadrature", r_born, digits=6)
show("Matrix Boltzmann Hall factor at 0.05 T", r_matrix, digits=6)
show("Born Hall mobility", r_born * mu_born * cm2, "cm^2/Vs")
show("Apparent Hall density n/r", n / r_born / cm2, "cm^-2")
show("Effective Rydberg", Ry / e * 1e3, "meV")
show("eta at E=2kT", eta2)
show("pi*eta at E=2kT", np.pi * eta2)
show("All-order rate / Born rate at E=2kT", coulomb_ratio(E2))
show("All-order Coulomb drift mobility", mobility(tau_all) * cm2, "cm^2/Vs")
show("All-order Coulomb Hall factor", r_all)
show("Strong-coupling Hall factor 32/(9 pi)", r_strong)
show("Energy where pi*eta=0.5", Ry * (np.pi / 0.5)**2 / e, "eV")
show("Screening wavenumber", q_screen * 1e-9, "nm^-1")
show("Wavenumber k at E=2kT", k2 * 1e-9, "nm^-1")
show("Screened Born drift mobility", mobility(tau_screen) * cm2, "cm^2/Vs")
show("Screened Born Hall factor", r_screen)
show("Mean channel depth", depth * 1e9, "nm")
show("Thick-channel Born drift mobility", mobility(tau_thick) * cm2, "cm^2/Vs")
show("Thick-channel Born Hall factor", r_thick)
show("Density scale m kT/(pi hbar^2)", N2D / cm2, "cm^-2")
show("Fermi-Dirac Born Hall factor at n=1e11 cm^-2", r_deg_low)
show("Fermi-Dirac Born Hall factor at n=1e13 cm^-2", r_deg_high)
show("Assumed phonon mobility", mu_phonon * cm2, "cm^2/Vs")
show("Born plus phonon drift mobility", mobility(tau_born_ph) * cm2, "cm^2/Vs")
show("Born plus phonon Hall factor", hall_factor(tau_born_ph))
show("All-order plus phonon mobility", mobility(tau_all_ph) * cm2, "cm^2/Vs")
show("All-order plus phonon Hall factor", hall_factor(tau_all_ph))
show("Born mobility times field at 1 T", mu_born)
show("Born Hall factor at 1 T", r_1T)
show("Momentum-relaxation width hbar/tau at E=2kT", hbar / tau_born(E2) / e * 1e3, "meV")
show("Momentum-relaxation width / energy at E=2kT", hbar / tau_born(E2) / E2)
show("Subband spacing", gap / e * 1e3, "meV")
show("Second / first subband occupation", np.exp(-gap / kT))
show("Hot channel temperature", T_hot, "K")
show("Born drift mobility, hot", mu_hot * cm2, "cm^2/Vs")
show("All-order Coulomb Hall factor, hot", r_all_hot)
print("PASS")
```

Running it gives:

```
Effective mass / free mass: 0.2
Relative permittivity: 9
Temperature: 300 K
Centre density N: 1e+11 cm^-2
Electron density n: 1e+11 cm^-2
kT: 25.85 meV
A = e^2/(2 eps): 1.005 eV nm
Golden-rule sum / formula, tau at k=0.4 nm^-1: 1.004
Golden-rule sum / formula, tau at k=0.8 nm^-1: 1.001
Golden-rule tau ratio for energy ratio 4: 3.989
Born tau at E=kT: 67.35 fs
Born mean tau: 134.7 fs
Born drift mobility: 1185 cm^2/Vs
Matrix Boltzmann drift mobility: 1190 cm^2/Vs
Born Hall factor, energy quadrature: 1.5
Matrix Boltzmann Hall factor at 0.05 T: 1.49969
Born Hall mobility: 1777 cm^2/Vs
Apparent Hall density n/r: 6.667e+10 cm^-2
Effective Rydberg: 33.59 meV
eta at E=2kT: 0.8061
pi*eta at E=2kT: 2.532
All-order rate / Born rate at E=2kT: 0.3899
All-order Coulomb drift mobility: 2900 cm^2/Vs
All-order Coulomb Hall factor: 1.156
Strong-coupling Hall factor 32/(9 pi): 1.132
Energy where pi*eta=0.5: 1.326 eV
Screening wavenumber: 0.03889 nm^-1
Wavenumber k at E=2kT: 0.521 nm^-1
Screened Born drift mobility: 1406 cm^2/Vs
Screened Born Hall factor: 1.435
Mean channel depth: 3 nm
Thick-channel Born drift mobility: 4351 cm^2/Vs
Thick-channel Born Hall factor: 2.031
Density scale m kT/(pi hbar^2): 2.16e+12 cm^-2
Fermi-Dirac Born Hall factor at n=1e11 cm^-2: 1.491
Fermi-Dirac Born Hall factor at n=1e13 cm^-2: 1.102
Assumed phonon mobility: 2000 cm^2/Vs
Born plus phonon drift mobility: 669.4 cm^2/Vs
Born plus phonon Hall factor: 1.198
All-order plus phonon mobility: 1139 cm^2/Vs
All-order plus phonon Hall factor: 1.031
Born mobility times field at 1 T: 0.1185
Born Hall factor at 1 T: 1.477
Momentum-relaxation width hbar/tau at E=2kT: 4.886 meV
Momentum-relaxation width / energy at E=2kT: 0.09451
Subband spacing: 89.99 meV
Second / first subband occupation: 0.03078
Hot channel temperature: 450 K
Born drift mobility, hot: 1777 cm^2/Vs
All-order Coulomb Hall factor, hot: 1.177
PASS
```
